Entrance-to-exit growth-rate ratio in a plug-flow deposition channel

**Problem**

A dilute precursor in a carrier gas flows through a flat channel of length L, height H and width W. It enters at molar concentration c₀. The gas moves at uniform speed U along z, and the lower wall, of width W, consumes the precursor with molar flux k c. The wall velocity k is constant, and the film grows at a rate proportional to this flux. The other walls are inert. The gas is preheated and isothermal, the state is steady, and there is no reaction in the gas. Concentration is uniform over each cross-section, and diffusion along z is neglected.

(a) Find the ratio of the growth rate at the entrance, R(0), to that at the exit, R(L).

(b) Evaluate the growth rates and the fraction of precursor consumed for HfO₂ deposited from hafnium tert-butoxide in nitrogen, with

- T = 700 K, p = 1 Torr, precursor mole fraction x = 0.001
- L = 20 cm, H = 2 cm, W = 10 cm
- U = 200 cm/s, k = 10 cm/s
- film molar volume Vm = 21.70 cm³/mol

(c) How does the ratio change if U is doubled, or if the other walls also deposit?

(d) Estimate the effects of imperfect transverse mixing, of axial diffusion, and of an exit 5 K hotter than the entrance. Take a diffusivity D = 170 cm²/s and an activation energy of 0.5 eV for k.

**Solution**

**(a) The depletion law**

Consider a slice of gas between z and z + dz. The flow brings in UHW c(z) moles per second and removes UHW c(z + dz). The wall area under the slice is W dz, so in steady state

UHW [c(z) − c(z + dz)] = k W c(z) dz.

Divide by UHW dz and let dz go to zero:

dc/dz = −k c/(UH).

The minus sign expresses loss to the wall. Separating the variables and integrating from the entrance gives

∫ dc/c = −[k/(UH)] ∫ dz
ln[c(z)/c₀] = −kz/(UH)
c(z) = c₀ exp[−kz/(UH)].

If each mole of precursor consumed adds a film volume Vm, the growth rate is

R(z) = k Vm c(z).

Both k and Vm are the same at the two ends and cancel in the ratio:

R(0)/R(L) = c₀/c(L) = exp(N), where N = kL/(UH).

The gas speed is needed: L, H and k alone do not fix the ratio. The exponent compares the residence time L/U with the time H/k for wall consumption. For N ≪ 1 the ratio is approximately 1 + N, and the film is nearly uniform. For N ≫ 1 little precursor reaches the exit.

The fraction of precursor consumed is

1 − c(L)/c₀ = 1 − exp(−N).

Averaging the growth rate over the length gives

R̄ = (1/L) ∫₀ᴸ R(0) exp(−Nz/L) dz = R(0) [1 − exp(−N)]/N.

**(b) Numerical values**

The exponent and the ratio are

N = (10 × 20)/(200 × 2) = 0.500
R(0)/R(L) = exp(0.500) = 1.65.

The ideal-gas law gives the feed concentration, c₀ = xp/(R_g T) = 2.291 × 10⁻¹¹ mol/cm³, where R_g is the gas constant. The entrance growth rate is therefore

R(0) = 10 × 2.291 × 10⁻¹¹ × 21.70 = 4.97 × 10⁻⁹ cm/s.

Multiplying by 10⁷ nm/cm and 60 s/min gives 2.98 nm/min. The exit rate is 2.98/1.65 = 1.81 nm/min.

The fraction consumed is 1 − 1/1.6487 = 0.393, or 39 %. The mean rate is 2.983 × 0.3935/0.500 = 2.35 nm/min. It is slightly above the midpoint rate of 2.32 nm/min because the exponential profile is convex.

The total flow UHW is 4000 cm³/s at channel conditions. Referred to 0 °C and 1 atm, it is

4000 × 60 × (1/760) × (273.15/700) = 123 sccm.

**(c) Gas speed and additional depositing walls**

Double U while holding pressure, temperature and feed composition fixed. The entrance rate is unchanged, and N falls to 0.250. The ratio becomes exp(0.250) = 1.28, the square root of its former value. The price of the more uniform film is lower precursor use: the fraction consumed drops to 1 − 1/1.284 = 22 %.

For additional walls, the loss per unit gas volume is kc times the depositing perimeter divided by the cross-sectional area. One plate gives W/(WH) = 1/H, as above. Two plates give 2/H, so with the same k on both

R(0)/R(L) = exp(2N) = exp(1.00) = 2.72.

If all four walls deposit, the perimeter is 2W + 2H. Relative to one plate, the exponent grows by the factor

(2W + 2H)/W = 2(1 + H/W) = 2.4,

and the ratio is exp(2.4 × 0.500) = exp(1.20) = 3.32.

**(d) Corrections to the ideal model**

*Transverse mixing.* Plug flow excludes axial mixing, but it does not make the concentration uniform across the height. That requires diffusion to supply the wall easily, which is measured by

Da = kH/D = 10 × 2/170 = 0.118.

Let y be the height above the depositing wall, c_w the concentration at that wall, and c_m the flow-weighted mean concentration. Let u(y) be the local speed, with mean U, and F(y) the fraction of the flow between the wall and height y. The overall balance is

UH dc_m/dz = −k c_w.

Inside the gas, u ∂c/∂z = D ∂²c/∂y². Beyond the entry region and to leading order in Da, ∂c/∂z may be replaced by dc_m/dz. Integrate from y to the inert upper wall, where ∂c/∂y = 0. The flow above y is UH(1 − F), so

−D ∂c/∂y = UH(1 − F) dc_m/dz = −k c_w (1 − F).

Hence ∂c/∂y = (k c_w/D)(1 − F). Integrating up from the wall,

c(y) − c_w = (k c_w/D) ∫₀ʸ (1 − F) dy′.

Now take the flow-weighted mean, whose weight is dF. On exchanging the order of integration, each height y′ is weighted by the fraction of flow above it, another factor 1 − F:

c_m − c_w = (k c_w/D) ∫₀ᴴ (1 − F)² dy = S Da c_w,

S = (1/H) ∫₀ᴴ (1 − F)² dy.

With η = y/H, uniform flow has F = η and S = 1/3. Parabolic flow has F = 3η² − 2η³. Its symmetry gives 1 − F(η) = F(1 − η), so

S = ∫₀¹ (3η² − 2η³)² dη = 9/5 − 2 + 4/7 = 13/35.

Since c_w = c_m/(1 + S Da), the overall balance makes c_m decay with exponent N/(1 + S Da). The entry region alters c_m only at order Da²: the wall concentration there is too high by a fraction of order Da, over a length of order UH²/D, and

[k/(UH)] × Da × UH²/D = Da².

With axial diffusion still neglected, the wall at the entrance itself meets the undepleted feed, c₀. Near the entrance this neglect needs UH/D ≫ 1, a stricter condition than UL/D ≫ 1. At the exit it meets c_m/(1 + S Da). Therefore

R(0)/R(L) ≈ (1 + S Da) exp[N/(1 + S Da)].

To first order in Da, its logarithm is N + S Da(1 − N). The two contributions have opposite signs: the wall deficit at the exit raises the ratio, while slower consumption lowers it.

For parabolic flow, S Da = 0.3714 × 0.1176 = 0.0437, and the estimate is 1.0437 × exp(0.479) = 1.69. A calculation resolving the channel height also gives 1.69, which is 2.2 % above the ideal ratio. When D is raised until Da = 0.0010, the same kind of calculation with uniform flow gives 1.6490, against exp(N) = 1.6487.

The estimate requires small Da and an exit beyond the entry region. A channel longer than the mixing length UH²/D, here 4.7 cm, is sufficient for the second condition. If Da is large, diffusion to the wall controls growth. Beyond the entry region the decay is still exponential, but its rate is of order D/(UH²) rather than k/(UH), so exp(N) no longer gives the ratio.

*Axial diffusion.* Return to a mixed cross-section and add diffusion along z:

D c″ − U c′ − (k/H)c = 0.

Trying c = exp(rz) gives Dr² − Ur − k/H = 0, with roots

r± = [U/(2D)] [1 ± √(1 + 4e)], e = Dk/(HU²).

For small e, √(1 + 4e) ≈ 1 + 2e − 2e². The decaying root is then

r₋ ≈ −(U/D)(e − e²) = −[k/(UH)](1 − e),

and r₊ ≈ U/D. Take c′(L) = 0 at the exit. The growing solution must cancel the slope of the decaying one there, so relative to the decaying part its amplitude at L is −r₋/r₊ ≈ e. It is negligible at the entrance when UL/D ≫ 1; here UL/D = 23.5. The inlet condition sets the overall amplitude, which cancels in the ratio. Thus

R(0)/R(L) ≈ exp[N(1 − e)]/(1 + e),
ln[R(0)/R(L)] ≈ N − e(1 + N).

With e = 0.02125, the logarithm is 0.500 − 0.02125 × 1.500 = 0.468, giving 1.60. This is 3 % below the ideal ratio.

*Hotter exit.* Let ln k rise nearly linearly by a small amount t along the channel, with U held fixed and other temperature effects neglected. The mean of k is then approximately k(0)(1 + t/2), which increases depletion. The exit reaction is also faster by exp(t), which increases growth there. Hence

ln[R(0)/R(L)] ≈ N(1 + t/2) − t,

where N uses k(0). With Boltzmann's constant k_B, the 5 K rise gives

t = (0.5 eV/k_B)(1/700 K − 1/705 K) = 0.0588.

The logarithm is 0.500 × 1.0294 − 0.0588 = 0.456, and the ratio is 1.58, about 4 % below the isothermal value. To first order in t the effect changes sign at N = 2; for the 5 K rise the crossover is at N = 1.96, and it falls further for larger rises. Below the crossover, as here, the hotter exit partly compensates for depletion. Above it, the extra consumption along the channel outweighs the faster reaction at the exit, and the ratio rises. Including the 0.7 % fall in gas density at fixed pressure and fixed molar flow moves the ratio from 1.58 to 1.59.

These three corrections were evaluated separately, and they do not simply multiply. Here UH/D is only 2.35, so axial diffusion acts inside the entry region and depletes the gas at the leading edge of the depositing wall. With both kinds of diffusion, parabolic flow and an inert section upstream, the wall concentration at the entrance is about 0.96 c₀ and the ratio is 1.60. The product of the two separate corrections would give 1.635.

**Comparison with a real reactor**

The example lies in the regime of low-pressure thermal deposition of HfO₂, but its inputs are rough or chosen values. In particular, k depends on temperature and surface condition and must be determined for the process concerned. The Reynolds number UH/ν, with ν the kinematic viscosity, is about 0.8, so the flow is laminar and parabolic flow is more realistic than a uniform speed, although it leaves out the slower gas near the side walls. With the full duct profile, inert side walls and no axial diffusion, the ratio runs from 1.66 on the centre line to 1.72 at the edge, with 1.69 for the width-averaged rate. The carrier mean free path is about 0.7 % of H, the pressure drop is about 0.3 % of the pressure, and gas expansion by the reaction products is about 0.2 %. The last figure assumes five additional gas molecules per precursor molecule consumed. The most serious idealisation examined is the hot but inert upper plate. A real plate at 700 K would be expected to coat as well. In the well-mixed model, equal k on both plates raises the ratio from 1.65 to 2.72, and deposition on all four walls raises it to 3.32. The four-wall value is only a rough guide here. Across the width, the measure of transverse mixing is kW/D = 0.59, which is not small, so with depositing side walls the growth rate would also vary across the width: on the lower plate the ratio runs from about 3.0 on the centre line to about 3.7 at the edge. Precursor decomposition in the gas is also neglected, and its effect has not been estimated. The numerical output lists the values used here.

Values computed for the example and the checks

```
Temperature: 700 K; pressure: 1.0 Torr
Length L: 20 cm; height H: 2 cm; width W: 10 cm
Gas speed U: 200 cm/s; wall velocity k: 10 cm/s
Diffusivity D (rough): 170 cm2/s; precursor fraction: 0.0010
HfO2 density (rough): 9.7 g/cm3; molar mass: 210.49 g/mol
HfO2 molar volume: 21.70 cm3/mol
Feed precursor concentration: 2.291e-11 mol/cm3
Total gas flow: 123.2 sccm (0 C, 1 atm)
Exponent N: 0.5000; decay length UH/k: 40.0 cm
Entrance-to-exit growth-rate ratio: 1.6487
Height-resolved ratio at Da = 0.0010: 1.6490
Growth rate at 0 cm: 2.983 nm/min
Growth rate at 5 cm: 2.632 nm/min
Growth rate at 10 cm: 2.323 nm/min
Growth rate at 15 cm: 2.050 nm/min
Growth rate at 20 cm: 1.809 nm/min
Mean growth rate: 2.347 nm/min
Precursor consumed: 39.3 %
Ratio with doubled gas speed: 1.2840
Ratio if both plates deposit: 2.7183
Ratio if all four walls deposit: 3.3201
Da = kH/D: 0.1176; mixing length UH^2/D: 4.71 cm
Finite mixing, uniform flow: S = 0.3333, ratio 1.6821, estimate 1.6814, change +2.0 %
Finite mixing, parabolic flow: S = 0.3714, ratio 1.6856, estimate 1.6851, change +2.2 %
Axial diffusion: UL/D = 23.5, e = Dk/(HU^2) = 0.02125
Ratio with axial diffusion: 1.5994, estimate 1.5970, change -3.0 %
Temperature tilt: 5 K hotter exit; assumed activation energy 0.5 eV
Rise in ln k: 0.0588; ratio with tilt: 1.5781, change -4.3 %
Gas expansion by products at exit: 0.20 %
N2 viscosity (rough): 3.2e-05 Pa s; Reynolds number UH: 0.80
Pressure drop / pressure: 0.29 %
Carrier mean free path: 0.137 mm; divided by H: 0.0069
```
